\section*{Limits and scaling of a Roots blower with a backing pump}

Hydrogen carrier gas leaves a silicon epitaxy reactor, passes a Roots blower and then a backing pump. We ask how the pumping speed at the blower inlet depends on the two machines, and which limit a larger blower meets first. At each \textbf{Predict}, stop and answer before reading on.

\subsection*{1. Premises and the balance}

Let $p_{\mathrm{in}}$ and $p_{\mathrm{out}}$ be the pressures at the blower inlet and outlet. The exhaust is modelled as pure H$_2$, an ideal gas at the same temperature $T$ at both flanges. The throughput $Q$ is pressure times volume flow at $T$. It is proportional to the molecular flow, so in steady state it has one value along the line.

The rotors sweep the volume rate $S_{\mathrm{th}}$. We take the return flow to be proportional to the outlet pressure, with coefficient $S_{\mathrm{back}}$, and the backing pump to have speed $S_v$ at the blower outlet. These three rates are independent of pressure. Then
\begin{equation}
Q=S_{\mathrm{th}}p_{\mathrm{in}}-S_{\mathrm{back}}p_{\mathrm{out}}=S_v p_{\mathrm{out}} .
\label{balance}
\end{equation}
The inlet speed is $S=Q/p_{\mathrm{in}}$. At zero throughput the first equality gives the pressure ratio $K_0=S_{\mathrm{th}}/S_{\mathrm{back}}$, and we require $K_0>1$.

\textbf{Predict.} What is $p_{\mathrm{out}}/p_{\mathrm{in}}$ in terms of speeds?

Since $Q=Sp_{\mathrm{in}}=S_vp_{\mathrm{out}}$, the ratio is $S/S_v$. Dividing (\ref{balance}) by $p_{\mathrm{in}}$ gives $S=S_{\mathrm{th}}-S_{\mathrm{back}}S/S_v$, hence
\begin{equation}
S=\frac{S_{\mathrm{th}}K_0}{K_0+S_{\mathrm{th}}/S_v},
\qquad
\frac1S=\frac1{S_{\mathrm{th}}}+\frac1{K_0S_v}.
\label{speed}
\end{equation}
The second form shows two ceilings, $S_{\mathrm{th}}$ and $K_0S_v$, whose reciprocals add.

\subsection*{2. Dimensional analysis}

\textbf{Predict.} Can $S$ depend on the throughput?

The list $S_{\mathrm{th}},S_{\mathrm{back}},S_v,Q$ contains three volume rates and one quantity, $Q$, whose dimension includes mass. Nothing else in the list can cancel that mass, so $Q$ cannot enter $S$. Two ratios remain,
\begin{equation}
r=\frac{S_{\mathrm{th}}}{S_v},\qquad K_0=\frac{S_{\mathrm{th}}}{S_{\mathrm{back}}},
\end{equation}
and dimensional analysis allows the efficiency $\eta=S/S_{\mathrm{th}}$ to be any function of both. The balance says more: they enter through one combination,
\begin{equation}
\eta=\frac1{1+x},\qquad x=\frac r{K_0}=\frac{S_{\mathrm{back}}}{S_v}.
\label{eta}
\end{equation}

\subsection*{3. Small and large $x$}

Subtracting the first two terms of each expansion from (\ref{eta}) leaves a closed remainder:
\begin{equation}
\eta=1-x+\frac{x^2}{1+x},
\qquad
\eta=\frac1x-\frac1{x^2}+\frac1{x^2(1+x)} .
\label{expansions}
\end{equation}
For $x\ll1$ the blower sets the speed; for $x\gg1$ the backing pump does:
\begin{equation}
S\simeq S_{\mathrm{th}}\left(1-\frac{S_{\mathrm{th}}}{K_0S_v}\right),
\qquad
S\simeq K_0S_v\left(1-\frac{K_0S_v}{S_{\mathrm{th}}}\right).
\label{regimes}
\end{equation}
Each parameter moves the system between these regimes while the other two stay fixed:
\begin{itemize}
\item Small $S_{\mathrm{th}}$ gives the first form, large $S_{\mathrm{th}}$ the second. The speed saturates at $K_0S_v$.
\item Small $S_v$ gives the second form, large $S_v$ the first. The speed saturates at $S_{\mathrm{th}}$.
\item Large $K_0$ gives the first form. The second needs $K_0\ll r$, which with $K_0>1$ requires $r\gg1$.
\end{itemize}

\textbf{Predict.} Where do the two leading terms cross, and what is $\eta$ there?

They cross at $x=1$, that is at $r=K_0$, where $\eta=1/2$. Both corrected forms in (\ref{regimes}) vanish at that point, so neither can be used there. Dividing the remainders in (\ref{expansions}) by $\eta$ gives relative errors of $x^2$ and $1/x^2$. For a tolerated relative error $\delta$, the full formula is needed in the window
\begin{equation}
K_0\sqrt\delta<r<\frac{K_0}{\sqrt\delta}.
\label{window}
\end{equation}

What is held fixed matters. If $S_{\mathrm{back}}$ rather than $K_0$ stays constant while $S_{\mathrm{th}}$ grows, then $x$ is constant and $S$ grows in proportion to $S_{\mathrm{th}}$, without saturation. Below, $K_0$ is fixed.

The logarithmic slopes of (\ref{speed}) tell which machine matters more:
\begin{equation}
\frac{\partial\ln S}{\partial\ln S_{\mathrm{th}}}=\eta,
\qquad
\frac{\partial\ln S}{\partial\ln S_v}=1-\eta .
\label{slopes}
\end{equation}
They sum to 1, as they must: scaling both speeds by one factor at fixed $K_0$ scales $S$ by that factor.

\subsection*{4. Compression power}

Assume that the pockets undergo no internal compression and that friction is absent. A pocket of volume $V$ fills at $p_{\mathrm{in}}$, is raised to $p_{\mathrm{out}}$ by gas entering from the outlet, and is then emptied against $p_{\mathrm{out}}$. The rotors do work $Vp_{\mathrm{out}}$ and receive $Vp_{\mathrm{in}}$. With $S_{\mathrm{th}}/V$ pockets per unit time,
\begin{equation}
P=S_{\mathrm{th}}(p_{\mathrm{out}}-p_{\mathrm{in}}),
\qquad
\Delta p_{\max}=\frac{P_{\max}}{S_{\mathrm{th}}},
\label{power}
\end{equation}
where $P_{\max}$ is the largest permitted compression power.

\textbf{Predict.} $Q$ has the dimension of power. What form must $P$ take at fixed throughput?

It must be $Q$ times a function of $r$ and $K_0$. Inserting $p_{\mathrm{out}}=Q/S_v$ and $p_{\mathrm{in}}=Q/S$ from (\ref{speed}) gives
\begin{equation}
\frac PQ=r\left(1-\frac1{K_0}\right)-1 .
\label{powerq}
\end{equation}
For large $r$ the leading term grows linearly with $r$, and the correction to $P$ is $-Q$. The power vanishes at
\begin{equation}
r_0=\frac{K_0}{K_0-1}=1+\frac1{K_0}+\frac1{K_0(K_0-1)} .
\label{rzero}
\end{equation}
Below $r_0$ the outlet pressure is lower than the inlet pressure, and the gas does work on the rotors.

\textbf{Predict.} Now hold $p_{\mathrm{in}}$ and $S_{\mathrm{th}}$ fixed and let $S_v$ shrink. Does the power still grow without bound?

It does not. The pressure ratio is $\kappa=S/S_v=rK_0/(K_0+r)$, which stays below $K_0$. For $r\gg K_0$,
\begin{equation}
P=S_{\mathrm{th}}p_{\mathrm{in}}(\kappa-1)\simeq S_{\mathrm{th}}p_{\mathrm{in}}\left(K_0-1-\frac{K_0^2}{r}\right).
\label{fixedp}
\end{equation}
Thus for $\kappa>1$ the highest permitted inlet pressure is $\Delta p_{\max}/(\kappa-1)$. Below $\Delta p_{\max}/(K_0-1)$ the power limit is respected at every backing speed.

\subsection*{5. Which limit comes first?}

Fix $Q$, $S_v$, $K_0$ and $P_{\max}$, and enlarge the blower. Leakage halves the efficiency at $r=K_0$. Setting $P=P_{\max}$ in (\ref{powerq}) gives the power limit
\begin{equation}
r_P=\frac{K_0}{K_0-1}\left(1+\frac{P_{\max}}Q\right).
\label{rp}
\end{equation}

\textbf{Predict.} Does a high throughput favour the power limit or the leakage crossover as the first obstacle?

For $K_0>2$, the condition $r_P<K_0$ becomes
\begin{equation}
Q>Q_c=\frac{P_{\max}}{K_0-2}.
\label{qc}
\end{equation}
Above $Q_c$ the power limit comes first; below it, the leakage crossover does.

\subsection*{6. Numbers for the hydrogen exhaust}

Let the reactor release a hydrogen flow that would occupy 1000 $\mathrm{cm^3/s}$ at 101.325 kPa and 273.15 K. At the blower $T$ is 300 K, so the ideal-gas law gives $Q=$ 111 W, where 1 W equals 1 $\mathrm{Pa\,m^3/s}$. The machines are a model pair with assumed values: $S_{\mathrm{th}}=$ 0.3 $\mathrm{m^3/s}$, $S_v=$ 0.06 $\mathrm{m^3/s}$, $K_0=$ 15 and $P_{\max}=$ 1000 W. All results below belong to this model.

\textbf{Predict.} Is this system in the small-$x$ regime, the large-$x$ regime, or between them?

Here $r=$ 5.00 and $x=$ 0.333, so $\eta=$ 0.750 and $S=$ 0.225 $\mathrm{m^3/s}$. The corrected small-$x$ form gives an efficiency of 0.667, with a relative error of 0.111. If the tolerated error is $\delta=$ 0.01, the window (\ref{window}) runs from $r=$ 1.50 to $r=$ 150. The system lies inside it and needs the full formula.

The pressures are $p_{\mathrm{in}}=$ 0.495 kPa and $p_{\mathrm{out}}=$ 1.85 kPa. Their difference, 1.36 kPa, is below $\Delta p_{\max}=$ 3.33 kPa. At this pressure ratio the inlet pressure may rise to 1.21 kPa before the power limit is reached. Below 0.238 kPa no choice of backing speed can exceed the limit.

\textbf{Predict.} You may double one machine at the same throughput. Which choice gives the higher speed, and which the lower power?

By (\ref{slopes}), the slope with respect to $S_{\mathrm{th}}$ is 0.750 and that with respect to $S_v$ is 0.250. The full formulas give:

\begin{center}
\begin{tabular}{lcccc}
Case & $r$ & $S$ ($\mathrm{m^3/s}$) & $p_{\mathrm{in}}$ (kPa) & $P$ (W)\\
\hline
Initial pair & 5.00 & 0.225 & 0.495 & 408\\
$S_{\mathrm{th}}$ doubled & 10.0 & 0.360 & 0.309 & 927\\
$S_v$ doubled & 2.50 & 0.257 & 0.433 & 148
\end{tabular}
\end{center}

Doubling the blower gives the higher speed, and its power remains below $P_{\max}$. Doubling the backing pump gives a smaller gain in speed but lowers the power below its initial value.

How far can the blower grow? The three marks on the $r$ axis are $r_0=$ 1.07, $r_P=$ 10.7 and $K_0=$ 15. The throughput exceeds $Q_c=$ 76.9 W, so the power limit comes before the leakage crossover. At $r_P$ the inlet pressure is 0.297 kPa. Without a power limit, an ever larger blower would approach the floor $Q/(K_0S_v)=$ 0.124 kPa.

\textbf{Last prediction.} What backing speed raises the efficiency of the initial blower to 0.9?

Solving (\ref{eta}) for $S_v$ gives
\begin{equation}
S_v=\frac{S_{\mathrm{th}}}{K_0}\,\frac{\eta}{1-\eta}.
\label{target}
\end{equation}
The answer is 0.180 $\mathrm{m^3/s}$, which is 3.00 times the initial backing speed. As $\eta$ approaches 1 the required speed grows as $1/(1-\eta)$: each halving of the remaining loss then costs about a doubling of the backing pump.